**Spin-texture reversal between the two polar states of hafnia**

For a nonmagnetic Pca2₁ crystal U and its inversion image D, in zero field, the program tests \(E_D(\mathbf k)=E_U(\mathbf k)\) and \(\mathbf s_D(\mathbf k)=-\mathbf s_U(\mathbf k)\), where \(\mathbf s=\langle\boldsymbol\sigma\rangle\) is the spin in units of \(\hbar/2\). Each state is built from its own atomic positions in a 44-orbital tight-binding model with rough structural values and round hopping parameters. The program asserts the inversion and time-reversal relations separately, their product, and the equivalent relation from a twofold rotation. It also asserts double degeneracy in a centrosymmetric cell and compares the linear coefficients \(\alpha\) and \(\beta\) at Γ with splittings from diagonalization. At the example wavevector all 88 bands reverse their spin, with a largest error of \(3.6\times10^{-12}\). For the lowest conduction doublet, \((\alpha,\beta)\) changes from \((28.6,-11.8)\) to \((-28.6,11.8)\) meV nm. A Zeeman term, the oxygen shift from an electric field held fixed during switching, and a down domain with exchanged in-plane axes each break the fixed-wavevector reversal, as asserted.

## Program and output

```python
"""Spin texture of the two polar states of ferroelectric hafnia (Pca2_1).

Result under test, for a nonmagnetic crystal U and its inversion image D:
    E_D(k) = E_U(k)   and   s_D(k) = -s_U(k),   s = <sigma> (units hbar/2).
Inversion alone gives s_D(k) = s_U(-k); time reversal gives s_U(-k) = -s_U(k).
Near Gamma: H1 = alpha*kx*sigma_y + beta*ky*sigma_x, odd under inversion.
Model: Hf 5d and O 2p orbitals, two-centre hopping, atomic spin-orbit coupling.
Lengths in nm, energies in eV, wavevectors in 1/nm; polar axis z.
Structure: rough rounded values for hafnia. Hoppings: round model values.
"""
import itertools
import numpy as np
from scipy import constants as const

# ---------- structure ----------
CELL = np.array([0.525, 0.500, 0.505])
LATTICE = np.diag(CELL)
VOLUME = np.prod(CELL)
POLAR_SITES = [(0.03, 0.27, -0.25), (0.36, 0.07, -0.11), (0.23, 0.54, 0.0)]
CENTRIC_SITES = [(0.0, 0.25, -0.25), (0.25, 0.0, 0.0), (0.25, 0.5, 0.0)]
SPECIES = ["d"] * 4 + ["p"] * 8
CHARGE = np.array([4.0] * 4 + [-2.0] * 8)


def orbit(sites):
    """All atoms generated by the four operations of Pca2_1 (fractional)."""
    atoms = []
    for x, y, z in sites:
        atoms += [(x, y, z), (-x, -y, z + 0.5),
                  (x + 0.5, -y, z), (-x + 0.5, y, z + 0.5)]
    return np.array(atoms)


# ---------- orbitals and angular momentum ----------
SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LP = np.zeros((3, 3, 3), complex)
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    LP[a, b, c], LP[a, c, b] = -1j, 1j
# real d orbitals written as normalized symmetric traceless tensors
Q = np.zeros((5, 3, 3))
for m, (a, b) in enumerate([(0, 1), (1, 2), (0, 2)]):
    Q[m, a, b] = Q[m, b, a] = 1 / np.sqrt(2)
Q[3] = np.diag([1, -1, 0]) / np.sqrt(2)
Q[4] = np.diag([-1, -1, 2]) / np.sqrt(6)
LD = np.array([[[np.trace(Q[m] @ (L @ Q[n] - Q[n] @ L)) for n in range(5)]
                for m in range(5)] for L in LP])
assert np.allclose(LD[0] @ LD[1] - LD[1] @ LD[0], 1j * LD[2])
assert np.allclose(sum(L @ L for L in LD), 6 * np.eye(5))

DIM = {"d": 5, "p": 3}
START = np.concatenate([[0], np.cumsum([DIM[s] for s in SPECIES])])
NORB = START[-1]
ONSITE = {"d": 7.5, "p": 0.0}
XI = {"d": 0.20, "p": 0.02}
# sigma hopping, pi hopping, reference length, decay power, cutoff
HOP = {"dp": (-2.5, 1.2, 0.21, 3.5, 0.30),
       "pp": (0.6, -0.1, 0.27, 3.0, 0.34),
       "dd": (-0.5, 0.25, 0.35, 5.0, 0.42)}

LOCAL = np.zeros((2 * NORB, 2 * NORB), complex)
PARITY = np.zeros(2 * NORB)
for i, sp in enumerate(SPECIES):
    block = slice(2 * START[i], 2 * START[i + 1])
    ang = LD if sp == "d" else LP
    LOCAL[block, block] = ONSITE[sp] * np.eye(2 * DIM[sp]) + XI[sp] * sum(
        np.kron(ang[a], SIGMA[a] / 2) for a in range(3))
    PARITY[block] = 1 if sp == "d" else -1


def bond_components(sp, n):
    """Sigma and pi parts of the orbitals of one atom for bond direction n."""
    if sp == "p":
        return n, np.eye(3) - np.outer(n, n)
    qn = Q @ n
    nqn = qn @ n
    return np.sqrt(1.5) * nqn, np.sqrt(2) * (qn - np.outer(nqn, n))


def build(positions, lattice=LATTICE):
    """Bond vectors and hopping matrices from Cartesian atomic positions."""
    images = np.array(list(itertools.product(range(-2, 3), repeat=3))) @ lattice
    vectors, hoppings = [], []
    for i, si in enumerate(SPECIES):
        for j, sj in enumerate(SPECIES):
            vs, vp, ref, power, cutoff = HOP["".join(sorted(si + sj))]
            separations = positions[j] - positions[i] + images
            lengths = np.linalg.norm(separations, axis=1)
            for idx in np.where((lengths > 1e-6) & (lengths < cutoff))[0]:
                n = separations[idx] / lengths[idx]
                sig_i, pi_i = bond_components(si, n)
                sig_j, pi_j = bond_components(sj, n)
                t = vs * np.outer(sig_i, sig_j) + vp * pi_i @ pi_j.T
                t *= (ref / lengths[idx]) ** power
                if si == "d" and sj == "p":
                    t = -t      # p orbital is odd; direction runs d to p here
                full = np.zeros((NORB, NORB))
                full[START[i]:START[i + 1], START[j]:START[j + 1]] = t
                vectors.append(separations[idx])
                hoppings.append(full)
    return np.array(vectors), np.array(hoppings)


def hamiltonian(model, k, zeeman=(0, 0, 0)):
    vectors, hoppings = model
    h = np.tensordot(np.exp(1j * vectors @ np.asarray(k)), hoppings, axes=1)
    field = sum(z * s for z, s in zip(zeeman, SIGMA))
    return np.kron(h, np.eye(2)) + LOCAL + np.kron(np.eye(NORB), field)


def bands(model, k, zeeman=(0, 0, 0)):
    h = hamiltonian(model, k, zeeman)
    assert np.allclose(h, h.conj().T, atol=1e-11)
    e, u = np.linalg.eigh(h)
    w = u.reshape(NORB, 2, -1)
    s = np.einsum("osn,ast,otn->na", w.conj(), SIGMA, w, optimize=True).real
    return e, s


NVAL = 2 * 3 * 8            # filled O 2p bands
LOW = NVAL                  # lowest conduction band


def linear_coefficients(model):
    """First-order k.p matrix c[a,b] of k_a*sigma_b in the Gamma doublet."""
    vectors, hoppings = model
    e, u = np.linalg.eigh(hamiltonian(model, np.zeros(3)))
    d = u[:, LOW:LOW + 2]
    c = np.zeros((3, 3))
    velocity_norm = []
    for a in range(3):
        dh = np.kron(np.tensordot(1j * vectors[:, a], hoppings, axes=1), np.eye(2))
        v = d.conj().T @ dh @ d
        velocity_norm.append(np.linalg.norm(v))
        for b in range(3):
            s = d.conj().T @ np.kron(np.eye(NORB), SIGMA[b]) @ d
            c[a, b] = np.trace(v @ s).real / np.sqrt(2 * np.trace(s @ s).real)
    return c, velocity_norm, e


up_positions = orbit(POLAR_SITES) * CELL
up = build(up_positions)
down = build(-up_positions)
k = np.array([1.0, 0.6, 0.8])

# ---------- inversion, time reversal and their product ----------
h_image = PARITY[:, None] * hamiltonian(up, -k) * PARITY[None, :]
assert np.allclose(hamiltonian(down, k), h_image, atol=1e-10)
eu, su = bands(up, k)
eum, sum_ = bands(up, -k)
ed, sd = bands(down, k)
gaps = np.diff(eu)
isolated = np.minimum(np.r_[np.inf, gaps], np.r_[gaps, np.inf]) > 1e-5
assert isolated[LOW] and isolated[NVAL - 1] and isolated.sum() > 20
assert np.allclose(eu, ed, atol=1e-10) and np.allclose(eu, eum, atol=1e-10)
err_inv = np.abs(sd - sum_)[isolated].max()
err_tr = np.abs(sum_ + su)[isolated].max()
err_rev = np.abs(sd + su)[isolated].max()
assert max(err_inv, err_tr, err_rev) < 1e-6
assert np.linalg.norm(su[LOW]) > 1e-2

# ---------- second road: twofold rotation about x gives the same state ----------
R = np.diag([1.0, -1.0, -1.0])
er, sr = bands(up, R @ k)
assert np.allclose(er, ed, atol=1e-10)
assert np.abs(sr @ R - sd)[isolated].max() < 1e-6

# ---------- in the plane kz = 0 the spin has no z component ----------
flat = bands(up, [1.0, 0.6, 0.0])[1][LOW]
assert abs(flat[2]) < 1e-6

# ---------- centrosymmetric reference: twofold degeneracy at generic k ----------
ec = np.linalg.eigvalsh(hamiltonian(build(orbit(CENTRIC_SITES) * CELL), k))
centric_split = np.max(ec[1::2] - ec[0::2])
assert centric_split < 1e-10
cond_split = eu[LOW + 1] - eu[LOW]
val_split = eu[NVAL - 1] - eu[NVAL - 2]
assert cond_split > 1e-5

# ---------- linear terms at Gamma ----------
cu, vu, eg = linear_coefficients(up)
cd, vd, _ = linear_coefficients(down)
alpha, beta = cu[0, 1], cu[1, 0]
scale = max(abs(alpha), abs(beta))
forbidden = cu.copy()
forbidden[0, 1] = forbidden[1, 0] = 0
assert np.abs(forbidden).max() < 1e-6 * max(scale, 1e-3) and vu[2] < 1e-8
assert np.allclose(cd, -cu, atol=1e-8)
small = 0.002
for phi in np.radians([0, 25, 50, 90]):
    e = np.linalg.eigvalsh(hamiltonian(
        up, small * np.array([np.cos(phi), np.sin(phi), 0])))
    predicted = 2 * small * np.hypot(alpha * np.cos(phi), beta * np.sin(phi))
    # 1 percent of the larger coefficient: room for cubic terms
    assert abs(e[LOW + 1] - e[LOW] - predicted) < 0.01 * 2 * small * scale

# ---------- broken time reversal: inversion relation survives, reversal fails ----------
zeeman = 0.005 * np.array([0.6, 0.0, 0.8])
sbu = bands(up, k, zeeman)[1][LOW]
sbum = bands(up, -k, zeeman)[1][LOW]
sbd = bands(down, k, zeeman)[1][LOW]
assert np.abs(sbd - sbum).max() < 1e-6
zeeman_fail = np.linalg.norm(sbd + sbu)
assert zeeman_fail > 1e-2

# ---------- down domain with exchanged in-plane axes is not the partner ----------
R90 = np.array([[0.0, -1, 0], [1, 0, 0], [0, 0, 1]])
swapped = build(-up_positions @ R90.T, LATTICE @ R90.T)
swap_fail = np.linalg.norm(bands(swapped, k)[1][LOW] + su[LOW])
assert swap_fail > 1e-3

# ---------- polarization from formal charges ----------
shift = (orbit(POLAR_SITES) - orbit(CENTRIC_SITES))[:, 2] * CELL[2]
to_uc = const.e / 1e-18 * 100          # e/nm^2 to uC/cm^2
p_up = CHARGE @ shift / VOLUME * to_uc
assert p_up > 0

# ---------- field held fixed while the polarization is switched: rigid O shift only ----------
FIELD, EPS_R = 1.0, 30.0               # MV/cm, rough relative permittivity
induced = const.epsilon_0 * (EPS_R - 1) * FIELD * 1e8 * 100    # uC/cm^2
o_shift = -induced / to_uc * VOLUME / (8 * 2)
move = np.zeros((12, 3))
move[4:, 2] = o_shift
up_f, down_f = build(up_positions + move), build(-up_positions + move)
down_r = build(-up_positions - move)
sfu, sfd, sfr = (bands(m, k)[1][LOW] for m in (up_f, down_f, down_r))
field_fail = np.linalg.norm(sfu + sfd)
assert np.abs(sfu + sfr).max() < 1e-6 and field_fail > 1e-6
cfu, cfd = linear_coefficients(up_f)[0], linear_coefficients(down_f)[0]

# ---------- band edges on a coarse mesh ----------
grid = np.linspace(0, 0.5, 5)
mesh = list(itertools.product(grid, repeat=3))
levels = np.array([np.linalg.eigvalsh(hamiltonian(
    up, 2 * np.pi * np.array(f) / CELL)) for f in mesh])
cb, vb = levels[:, LOW].argmin(), levels[:, NVAL - 1].argmax()
gap = levels[cb, LOW] - levels[vb, NVAL - 1]
assert gap > 0

hf_o = np.linalg.norm(up[0], axis=1)[[np.any(t[:5, 20:]) for t in up[1]]]


def vec(v):
    return "(" + ", ".join(f"{x + 0.0:+.4f}" for x in v) + ")"


print("Cell a, b, c (nm):", *CELL, " volume (nm^3): %.4f" % VOLUME)
print("Sites Hf, O polar, O other (fractional):", POLAR_SITES)
print("Hf neighbours: %d, bond lengths %.3f to %.3f nm"
      % (len(hf_o), hf_o.min(), hf_o.max()))
print("On-site energies d, p (eV):", ONSITE["d"], ONSITE["p"])
print("Spin-orbit strengths xi d, p (eV):", XI["d"], XI["p"])
for name, v in HOP.items():
    print(f"Hopping {name}: sigma {v[0]} eV, pi {v[1]} eV, at {v[2]} nm,"
          f" power {v[3]}, cutoff {v[4]} nm")
print("Polar O shift along z, up state (nm): %.4f" % shift[4])
print("P up, formal charges, relative to chosen centric cell (uC/cm2): %.1f ; P down: %.1f" % (p_up, -p_up))
print("Model gap on coarse mesh (eV): %.3f" % gap)
print("Conduction minimum on coarse mesh (fractional k):", tuple(map(float, mesh[cb])))
print("Valence maximum on coarse mesh (fractional k):", tuple(map(float, mesh[vb])))
print("Lowest conduction level at Gamma above mesh minimum (eV): %.4f"
      % (eg[LOW] - levels[cb, LOW]))
print("Next conduction doublet at Gamma higher by (eV): %.4f"
      % (eg[LOW + 2] - eg[LOW]))
print("Example k (1/nm):", k)
print("Lowest conduction band, <sigma>:")
print("  up,   +k:", vec(su[LOW]))
print("  up,   -k:", vec(sum_[LOW]))
print("  down, +k:", vec(sd[LOW]))
print("Highest valence band, <sigma>:")
print("  up,   +k:", vec(su[NVAL - 1]))
print("  down, +k:", vec(sd[NVAL - 1]))
print("Energy of lowest conduction band up, down (eV): %.6f %.6f"
      % (eu[LOW], ed[LOW]))
print("Isolated bands compared: %d of %d" % (isolated.sum(), len(eu)))
print("Largest error of s_D(k) = -s_U(k): %.1e" % err_rev)
print("Splitting at k, conduction pair (meV): %.3f" % (1e3 * cond_split))
print("Splitting at k, valence pair (meV): %.3f" % (1e3 * val_split))
print("Largest pair splitting, centrosymmetric cell (eV): %.1e" % centric_split)
print("alpha, beta up (meV nm): %.4f %.4f" % (1e3 * alpha, 1e3 * beta))
print("alpha, beta down (meV nm): %.4f %.4f" % (1e3 * cd[0, 1], 1e3 * cd[1, 0]))
print("Linear-law splitting at example k (meV): %.3f"
      % (2e3 * np.hypot(alpha * k[0], beta * k[1])))
print("Test Zeeman energy (meV): %.1f ; |s_D(k)+s_U(k)|: %.4f"
      % (1e3 * np.linalg.norm(zeeman), zeeman_fail))
print("Axis-exchanged down domain, |s(k)+s_U(k)|: %.4f" % swap_fail)
print("Fixed field (MV/cm): %.1f, relative permittivity: %.0f" % (FIELD, EPS_R))
print("Field-induced P (uC/cm2): %.2f ; O shift (nm): %.5f" % (induced, o_shift))
print("With fixed-field O shift only, |s_D(k)+s_U(k)|: %.4f" % field_fail)
print("With fixed-field O shift only, alpha up, down (meV nm): %.4f %.4f"
      % (1e3 * cfu[0, 1], 1e3 * cfd[0, 1]))
print("With fixed-field O shift only, beta up, down (meV nm): %.4f %.4f"
      % (1e3 * cfu[1, 0], 1e3 * cfd[1, 0]))
print("Potential drop per cell along z (meV): %.1f" % (FIELD * 0.1 * CELL[2] * 1e3))
mu_b = const.physical_constants["Bohr magneton in eV/T"][0]
print("Zeeman energy mu_B*B at 1 T (meV): %.4f" % (1e3 * mu_b))
print("Thermal energy at 300 K (meV): %.2f" % (1e3 * const.k * 300 / const.e))
print("ALL CHECKS PASSED")
```

Running it gives:

```
Cell a, b, c (nm): 0.525 0.5 0.505  volume (nm^3): 0.1326
Sites Hf, O polar, O other (fractional): [(0.03, 0.27, -0.25), (0.36, 0.07, -0.11), (0.23, 0.54, 0.0)]
Hf neighbours: 7, bond lengths 0.205 to 0.224 nm
On-site energies d, p (eV): 7.5 0.0
Spin-orbit strengths xi d, p (eV): 0.2 0.02
Hopping dp: sigma -2.5 eV, pi 1.2 eV, at 0.21 nm, power 3.5, cutoff 0.3 nm
Hopping pp: sigma 0.6 eV, pi -0.1 eV, at 0.27 nm, power 3.0, cutoff 0.34 nm
Hopping dd: sigma -0.5 eV, pi 0.25 eV, at 0.35 nm, power 5.0, cutoff 0.42 nm
Polar O shift along z, up state (nm): -0.0556
P up, formal charges, relative to chosen centric cell (uC/cm2): 53.7 ; P down: -53.7
Model gap on coarse mesh (eV): 4.492
Conduction minimum on coarse mesh (fractional k): (0.0, 0.0, 0.0)
Valence maximum on coarse mesh (fractional k): (0.0, 0.125, 0.0)
Lowest conduction level at Gamma above mesh minimum (eV): 0.0000
Next conduction doublet at Gamma higher by (eV): 0.1537
Example k (1/nm): [1.  0.6 0.8]
Lowest conduction band, <sigma>:
  up,   +k: (+0.2325, -0.9492, -0.0589)
  up,   -k: (-0.2325, +0.9492, +0.0589)
  down, +k: (-0.2325, +0.9492, +0.0589)
Highest valence band, <sigma>:
  up,   +k: (+0.5307, -0.7922, -0.2881)
  down, +k: (-0.5307, +0.7922, +0.2881)
Energy of lowest conduction band up, down (eV): 5.921141 5.921141
Isolated bands compared: 88 of 88
Largest error of s_D(k) = -s_U(k): 3.6e-12
Splitting at k, conduction pair (meV): 46.443
Splitting at k, valence pair (meV): 2.189
Largest pair splitting, centrosymmetric cell (eV): 2.0e-14
alpha, beta up (meV nm): 28.6383 -11.7629
alpha, beta down (meV nm): -28.6383 11.7629
Linear-law splitting at example k (meV): 58.990
Test Zeeman energy (meV): 5.0 ; |s_D(k)+s_U(k)|: 0.3764
Axis-exchanged down domain, |s(k)+s_U(k)|: 0.6585
Fixed field (MV/cm): 1.0, relative permittivity: 30
Field-induced P (uC/cm2): 2.57 ; O shift (nm): -0.00133
With fixed-field O shift only, |s_D(k)+s_U(k)|: 0.0103
With fixed-field O shift only, alpha up, down (meV nm): 29.1301 -27.9847
With fixed-field O shift only, beta up, down (meV nm): -11.7668 11.7701
Potential drop per cell along z (meV): 50.5
Zeeman energy mu_B*B at 1 T (meV): 0.0579
Thermal energy at 300 K (meV): 25.85
ALL CHECKS PASSED
```
